# The intrinsic carrier density of 4H-SiC at room temperature: a numerical check

```python
# Result under test: n_i = sqrt(Nc*Nv)*exp(-gap/(2*kT)) for ideal 4H-SiC.
# Nc, Nv: effective band densities; gap: band gap; kT: thermal energy.
# x = n_i*volume is the mean electron number when charge can be exchanged.
# A closed neutral crystal instead has x*I1(2x)/I0(2x) electron-hole pairs.
# Energies are in eV, densities in cm^-3, temperatures in K unless named.
# Material inputs are rough typical values, not fitted reference data.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit, gamma, iv

q = const.e
k_ev = const.k / q
temperature = 300.0
gap = 3.26
electron_masses = np.array([0.33, 0.58, 0.31])
hole_masses = np.array([0.60, 0.60, 1.70])
valleys = 3
kT = k_ev * temperature


def band_density(masses, count, temp):
    mass = np.prod(masses) ** (1 / 3) * const.m_e
    return 2e-6 * count * (
        mass * const.k * temp / (2 * np.pi * const.hbar**2)
    ) ** 1.5


def intrinsic(temp, energy_gap):
    nc = band_density(electron_masses, valleys, temp)
    nv = band_density(hole_masses, 1, temp)
    return np.sqrt(nc * nv) * np.exp(-energy_gap / (2 * k_ev * temp))


# Explicit plane-wave states in a periodic box, with full Fermi occupation.
box = 20e-9
integers = np.arange(-25, 26)
wave_squared = (2 * np.pi * integers / box) ** 2


def kinetic_levels(masses):
    axes = [const.hbar**2 * wave_squared / (2 * m * const.m_e * q)
            for m in masses]
    return (axes[0][:, None, None] + axes[1][None, :, None]
            + axes[2][None, None, :]).ravel()


electron_levels = kinetic_levels(electron_masses)
hole_levels = kinetic_levels(hole_masses)


def summed_density(levels, distance, count, temp):
    occupation = expit(-(levels + distance) / (k_ev * temp))
    return 2e-6 * count * occupation.sum() / box**3


def neutral_sum(temp=300.0, energy_gap=3.26, hole_offsets=(0.0,),
                electron_offsets=(0.0,), mass_factor=1.0):
    def densities(mu):
        n = sum(summed_density(electron_levels / mass_factor,
                               energy_gap - mu + offset, valleys, temp)
                for offset in electron_offsets)
        p = sum(summed_density(hole_levels / mass_factor,
                               mu + offset, 1, temp)
                for offset in hole_offsets)
        return n, p

    def imbalance(mu):
        n, p = densities(mu)
        return np.log(n / p)

    mu = brentq(imbalance, 0.3 * energy_gap, 0.7 * energy_gap)
    return densities(mu)[0], mu


nc = band_density(electron_masses, valleys, temperature)
nv = band_density(hole_masses, 1, temperature)
ni = intrinsic(temperature, gap)
ni_sum, mu_sum = neutral_sum()
mu_formula = gap / 2 + kT * np.log(nv / nc) / 2
assert np.isclose(ni_sum, ni, rtol=1e-6)
assert np.isclose(mu_sum, mu_formula, atol=1e-8, rtol=0)
assert round(np.log10(ni)) == -8

# Sensitivities are checked by repeating the state sum and neutrality solve.
gap_error = 0.03
gap_factor = np.exp(gap_error / (2 * kT))
low_gap_sum = neutral_sum(energy_gap=gap - gap_error)[0]
assert np.isclose(low_gap_sum / ni_sum, gap_factor, rtol=1e-6)
valence_offsets = np.array([0.0, 0.010, 0.070])
valence_factor = np.sqrt(np.exp(-valence_offsets / kT).sum())
valence_sum = neutral_sum(hole_offsets=valence_offsets)[0]
assert np.isclose(valence_sum / ni_sum, valence_factor, rtol=1e-6)
conduction_offset = 0.12
conduction_factor = np.sqrt(1 + np.exp(-conduction_offset / kT))
conduction_sum = neutral_sum(electron_offsets=(0.0, conduction_offset))[0]
assert np.isclose(conduction_sum / ni_sum, conduction_factor, rtol=1e-6)
mass_scale = 1.20
mass_factor = mass_scale**1.5
mass_sum = neutral_sum(mass_factor=mass_scale)[0]
assert np.isclose(mass_sum / ni_sum, mass_factor, rtol=1e-6)

# Nonparabolic conduction density: energy*(1+alpha*energy) = k-energy.
alpha = 0.5
a = alpha * kT
nonparabolic_nc = quad(
    lambda u: np.sqrt(u * (1 + a * u)) * (1 + 2 * a * u) * np.exp(-u),
    0, np.inf)[0] / gamma(1.5)
nonparabolic_factor = np.sqrt(nonparabolic_nc)
assert np.isclose(nonparabolic_nc, 1 + 15 * a / 4, rtol=2e-3)

# Exact fermion combinatorics for finite sets of electron and hole levels.
rng = np.random.default_rng(7)


def filled_levels(x):
    polynomials = []
    empty_probability = None
    for species in range(2):
        weights = rng.uniform(0.5, 1.5, 4000)
        weights *= x / weights.sum()
        poly = np.zeros(25)
        poly[0] = 1.0
        for weight in weights:
            poly[1:] = poly[1:] + weight * poly[:-1]
        polynomials.append(poly)
        if species == 0:
            empty_probability = np.exp(-np.log1p(weights).sum())
    probability = polynomials[0] * polynomials[1]
    probability /= probability.sum()
    number = np.arange(25)
    return (probability @ number, probability @ number**2,
            1 - empty_probability)


for x_test in (0.01, 1.0, 3.0):
    mean_pairs, mean_square, open_chance = filled_levels(x_test)
    bessel_mean = x_test * iv(1, 2 * x_test) / iv(0, 2 * x_test)
    # Finite level number leaves exclusion corrections of order 1/4000.
    assert np.isclose(mean_pairs, bessel_mean, rtol=3e-3)
    assert np.isclose(mean_square, x_test**2, rtol=3e-3)
    assert np.isclose(open_chance, 1 - np.exp(-x_test), rtol=3e-3)
    if x_test == 0.01:
        assert np.isclose(mean_pairs, x_test**2, rtol=1e-3)
large_x = 100.0
assert np.isclose(iv(1, 2 * large_x) / iv(0, 2 * large_x), 1, rtol=5e-3)

volume = 1.0
x = ni * volume
open_probability = -np.expm1(-x)
closed_pairs = x * iv(1, 2 * x) / iv(0, 2 * x)
volume_per_electron_m3 = 1e-6 / ni
cube_edge_m = volume_per_electron_m3 ** (1 / 3)
year = const.year
seconds_per_year = open_probability * year
sphere_radius = 0.005
capacitance = 4 * np.pi * const.epsilon_0 * sphere_radius
charging_ev = q / (2 * capacitance)
assert charging_ev < 1e-3 * kT

# Lightly doped layer: donor occupation and minority density.
donors = 1e14
donor_depth = 0.10


def donor_imbalance(distance):
    n = nc * np.exp(-distance / kT)
    ionized = donors / (1 + 2 * np.exp((donor_depth - distance) / kT))
    return n - ionized


fermi_depth = brentq(donor_imbalance, 0.05, 1.0)
majority = nc * np.exp(-fermi_depth / kT)
unionized = 1 - majority / donors
unionized_estimate = 2 * donors * np.exp(donor_depth / kT) / nc
assert np.isclose(unionized, unionized_estimate, rtol=0.01)
minority = ni**2 / donors
minority_sum = summed_density(hole_levels, gap - fermi_depth, 1, temperature)
assert np.isclose(minority_sum, minority, rtol=2e-3)

# Linear gap variation is a rough model, extrapolated at high temperature.
gap_slope = -3e-4


def gap_at(temp):
    return gap + gap_slope * (temp - temperature)


step = 0.01
numerical_slope = (np.log(intrinsic(300 + step, gap_at(300 + step)))
                   - np.log(intrinsic(300 - step, gap_at(300 - step)))
                   ) / (2 * step)
log_slope = (1.5 / temperature
             + (gap - temperature * gap_slope) / (2 * kT * temperature))
assert np.isclose(numerical_slope, log_slope, rtol=1e-6)
doubling_kelvin = np.log(2) / log_slope
hot_temperature = 500.0
hot_ni = intrinsic(hot_temperature, gap_at(hot_temperature))
hot_sum = neutral_sum(hot_temperature, gap_at(hot_temperature))[0]
assert np.isclose(hot_sum, hot_ni, rtol=1e-6)
crossover = brentq(lambda t: np.log(intrinsic(t, gap_at(t)) / donors),
                   500, 2000)

# A trap in equilibrium fixes emission rates; then free carriers are removed.
# The result is the long-time limit, reached once trap filling is steady.
# For 1e12 traps per cm^3 at midgap that takes about 2 million years.
lifetime = 1e-6


def depleted_generation(trap_offset, fermi_offset):
    trap_density = 1e12
    capture = 1 / (lifetime * trap_density)
    n = ni * np.exp(fermi_offset)
    p = ni * np.exp(-fermi_offset)
    filled = expit(fermi_offset - trap_offset)
    emit_electron = capture * n * (1 - filled) / filled
    emit_hole = capture * p * filled / (1 - filled)
    scale = emit_electron + emit_hole
    matrix = np.array([[emit_electron / scale, -emit_hole / scale],
                       [1.0, 1.0]])
    occupied = np.linalg.solve(matrix, [0.0, 1.0])[0]
    return trap_density * emit_electron * occupied


for trap_offset in (-3.0, 0.0, 3.0):
    for fermi_offset in (-2.0, 1.0):
        expected = ni / (2 * lifetime * np.cosh(trap_offset))
        assert np.isclose(depleted_generation(trap_offset, fermi_offset),
                          expected, rtol=1e-9)
generation = ni / (2 * lifetime)
area_cm2 = 0.01
width_cm = 1e-3
device_volume = area_cm2 * width_cm
pairs_per_year = generation * device_volume * year
ideal_current = q * generation * device_volume

# Uniformly doped depletion layer: field integration checks the band bending.
permittivity = 9.7 * const.epsilon_0
width_m = width_cm * 0.01
charge_density = q * donors * 1e6
peak_field = charge_density * width_m / permittivity
band_bending = charge_density * width_m**2 / (2 * permittivity)
field_integral = quad(lambda z: charge_density * (width_m - z)
                      / permittivity, 0, width_m)[0]
assert np.isclose(field_integral, band_bending, rtol=1e-10)
peak_mv_cm = peak_field / 1e8
breakdown_scale = 2.0
assert peak_mv_cm < 0.05 * breakdown_scale

# Radiative build-up in a large trap-free crystal, in scaled variables.
# The coefficient is a generous round value for an indirect gap, so the
# build-up time is likely to be an underestimate.
radiative_coefficient = 1e-12
solution = solve_ivp(lambda t, n: 1 - n**2, (0, 2), [0.0],
                     rtol=1e-9, atol=1e-11)
assert np.isclose(solution.y[0, -1], np.tanh(2), rtol=1e-7)
buildup_years = 1 / (radiative_coefficient * ni * year)

# Time-averaged ionization by cosmic muons, using rough round inputs.
# Generation times lifetime applies to doped, undepleted material much
# thicker than the carrier diffusion length.
muon_flux = 1 / 60
muon_loss_ev_cm = 6e6
pair_energy = 8.0
muon_generation = muon_flux * muon_loss_ev_cm / pair_energy
muon_density = muon_generation * lifetime
assert muon_density > 1e3 * ni


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("electron masses:", *electron_masses, "m_e; valleys:", valleys)
print("hole masses:", *hole_masses, "m_e")
show("temperature", temperature, "K")
show("gap", gap, "eV")
show("thermal energy kT", kT, "eV", 5)
show("gap/(2kT)", gap / (2 * kT), "", 5)
show("Boltzmann factor exp(-gap/2kT)", np.exp(-gap / (2 * kT)))
show("Nc", nc, "cm^-3")
show("Nv", nv, "cm^-3")
show("n_i formula", ni, "cm^-3")
show("n_i state sum", ni_sum, "cm^-3")
show("Fermi level minus midgap", 1000 * (mu_sum - gap / 2), "meV")
show("volume per electron", volume_per_electron_m3, "m^3")
show("edge of that cube", cube_edge_m, "m")
show("open 1 cm^3: chance of an electron", open_probability)
show("open 1 cm^3: occupied time per year", seconds_per_year, "s")
show("closed neutral 1 cm^3: mean pairs", closed_pairs)
show("charging energy, 0.5 cm sphere", charging_ev, "eV")
show("gap lower by 0.03 eV: n_i factor", gap_factor)
show("valence bands at 10, 70 meV: n_i factor", valence_factor)
show("conduction band at 0.12 eV: n_i factor", conduction_factor)
show("nonparabolicity 0.5/eV: n_i factor", nonparabolic_factor)
show("all masses up 20%: n_i factor", mass_factor)
show("gap slope", gap_slope, "eV/K")
show("n_i doubling interval from local slope at 300 K", doubling_kelvin, "K")
show("n_i at 500 K", hot_ni, "cm^-3")
show("donor density", donors, "cm^-3")
show("donor depth", donor_depth, "eV")
show("un-ionized donor fraction", unionized)
show("minority hole density", minority, "cm^-3")
show("rough temperature for n_i = donors", crossover, "K", 2)
show("carrier lifetime", lifetime, "s")
show("midgap-trap generation", generation, "cm^-3 s^-1")
show("depleted area", area_cm2, "cm^2")
show("depleted width", width_cm * 1e4, "um")
show("depleted volume", device_volume, "cm^3")
show("pairs per year, steady traps, no free carriers", pairs_per_year)
show("ideal generation current", ideal_current, "A")
show("band bending for depletion", band_bending, "V")
show("peak field", peak_mv_cm, "MV/cm")
show("rough breakdown scale", breakdown_scale, "MV/cm")
show("radiative coefficient", radiative_coefficient, "cm^3/s")
show("radiative build-up time", buildup_years, "years")
show("muon flux", muon_flux * 60, "cm^-2 min^-1")
show("muon energy loss", muon_loss_ev_cm / 1e6, "MeV/cm")
show("energy per electron-hole pair", pair_energy, "eV")
show("muon pair generation", muon_generation, "cm^-3 s^-1")
show("muon mean excess density", muon_density, "cm^-3")
show("muon excess / n_i", muon_density / ni)
print("all assertions hold")
```

Printed output:

```
electron masses: 0.33 0.58 0.31 m_e; valleys: 3
hole masses: 0.6 0.6 1.7 m_e
temperature: 300 K
gap: 3.26 eV
thermal energy kT: 0.025852 eV
gap/(2kT): 63.051
Boltzmann factor exp(-gap/2kT): 4.142e-28
Nc: 1.834e+19 cm^-3
Nv: 1.963e+19 cm^-3
n_i formula: 7.859e-09 cm^-3
n_i state sum: 7.859e-09 cm^-3
Fermi level minus midgap: 0.8811 meV
volume per electron: 127.2 m^3
edge of that cube: 5.03 m
open 1 cm^3: chance of an electron: 7.859e-09
open 1 cm^3: occupied time per year: 0.2478 s
closed neutral 1 cm^3: mean pairs: 6.176e-17
charging energy, 0.5 cm sphere: 1.44e-07 eV
gap lower by 0.03 eV: n_i factor: 1.786
valence bands at 10, 70 meV: n_i factor: 1.321
conduction band at 0.12 eV: n_i factor: 1.005
nonparabolicity 0.5/eV: n_i factor: 1.024
all masses up 20%: n_i factor: 1.315
gap slope: -0.0003 eV/K
n_i doubling interval from local slope at 300 K: 3.137 K
n_i at 500 K: 3045 cm^-3
donor density: 1e+14 cm^-3
donor depth: 0.1 eV
un-ionized donor fraction: 0.0005214
minority hole density: 6.176e-31 cm^-3
rough temperature for n_i = donors: 1.2e+03 K
carrier lifetime: 1e-06 s
midgap-trap generation: 0.003929 cm^-3 s^-1
depleted area: 0.01 cm^2
depleted width: 10 um
depleted volume: 1e-05 cm^3
pairs per year, steady traps, no free carriers: 1.239
ideal generation current: 6.296e-27 A
band bending for depletion: 9.327 V
peak field: 0.01865 MV/cm
rough breakdown scale: 2 MV/cm
radiative coefficient: 1e-12 cm^3/s
radiative build-up time: 4.035e+12 years
muon flux: 1 cm^-2 min^-1
muon energy loss: 6 MeV/cm
energy per electron-hole pair: 8 eV
muon pair generation: 1.25e+04 cm^-3 s^-1
muon mean excess density: 0.0125 cm^-3
muon excess / n_i: 1.591e+06
all assertions hold
```
